## The inverted parabola in the saddle-point model of a hole point contact

A point contact is formed in a Ge quantum well. The holes occupy one well subband with an isotropic parabolic in-plane mass $m$ and a twofold degeneracy at zero magnetic field. Hole energies are counted as positive into the valence band, so $E$ and the potential energy $V$ below obey the usual Schrödinger equation with positive $m$. Interactions are left out, and the conductance is taken in linear response at zero temperature.

The saddle-point potential is

$$V(x,y)=V_0-\tfrac12 m\omega_x^2x^2+\tfrac12 m\omega_y^2y^2 ,$$

with $x$ along the current. The wave function factorises into $u(x)\chi_n(y)$, where $\chi_n$ is an oscillator state with $n=0,1,2,\dots$, so the modes do not mix. With

$$\varepsilon_n=\frac{E-V_0-\hbar\omega_y(n+\tfrac12)}{\hbar\omega_x},$$

the transmission of mode $n$ and the conductance are

$$T_n=\frac{1}{1+e^{-2\pi\varepsilon_n}},\qquad G=\frac{2e^2}{h}\sum_nT_n .$$

The assumption examined here is that the parabola along $x$ continues downward without limit. A contact between reservoirs has a finite drop from the saddle to the floor of the leads.

### Where the assumption enters

Let $\zeta=x\sqrt{m\omega_x/\hbar}$ and drop the index on $\varepsilon_n$. The longitudinal equation is

$$-\tfrac12u''-\tfrac12\zeta^2u=\varepsilon u .$$

For holes incident from the left, its solution is the parabolic cylinder function $D_\nu(z)$ with $\nu=i\varepsilon-\tfrac12$ and $z=\sqrt2\,e^{-i\pi/4}\zeta$. At large positive $\zeta$ it behaves as $z^\nu e^{-z^2/4}$, which contains the outgoing phase $e^{i\zeta^2/2}$.

At large negative $\zeta$ the argument of $z$ has increased by $\pi$. The solution there contains the same term $z^\nu e^{-z^2/4}$, now the reflected wave, together with an incident wave of phase $e^{-i\zeta^2/2}$. The ratio of reflected to transmitted amplitude has the modulus

$$|e^{i\pi\nu}|=e^{-\pi\varepsilon}.$$

Hence $R/T=e^{-2\pi\varepsilon}$, and $R+T=1$ gives the transmission formula.

The assumption enters when the amplitudes are read off at $|\zeta|\to\infty$. This step uses the parabolic potential at all distances. The separation into modes does not use it: any potential of the form $V_\parallel(x)+\tfrac12m\omega_y^2y^2$ separates.

### A saddle with a finite drop

Replace the parabola by a profile with the same curvature at the top and a finite drop $U$:

$$V(x,y)=V_0-U\tanh^2\frac{x}{a}+\tfrac12m\omega_y^2y^2,\qquad U=\tfrac12m\omega_x^2a^2 .$$

The frequency $\omega_y$ stays uniform along $x$, so the modes remain separate and $\varepsilon_n$ keeps its definition. Define

$$\sigma=\frac{U}{\hbar\omega_x},\qquad \xi=\frac{x}{a}.$$

The relation between $U$ and $a$ gives $2ma^2U/\hbar^2=4\sigma^2$. The longitudinal equation becomes

$$\frac{d^2u}{d\xi^2}+\left[q^2-\frac{4\sigma^2}{\cosh^2\xi}\right]u=0,\qquad q=2\sigma\sqrt{1+\frac{\varepsilon}{\sigma}} .$$

A mode propagates in the leads if $\varepsilon>-\sigma$, which makes $q$ real and positive. Take also $\sigma>\tfrac14$ and define $\mu=\sqrt{4\sigma^2-\tfrac14}$.

Write $u=e^{iq\xi}F(z)$, where now $z=(1-\tanh\xi)/2$. Since $dz/d\xi=-2z(1-z)$ and $\cosh^{-2}\xi=4z(1-z)$, the equation reduces to

$$z(1-z)F''+(1-iq-2z)F'-4\sigma^2F=0 .$$

This is Gauss's equation with parameters $\tfrac12-i\mu$, $\tfrac12+i\mu$ and $1-iq$. The solution regular at $z=0$, normalised to $F(0)=1$, gives a transmitted wave $e^{iq\xi}$ of unit amplitude at $\xi\to\infty$.

At $\xi\to-\infty$, $z\to1$ and $1-z\to e^{2\xi}$. Gauss's connection formula then gives $u\to Ae^{iq\xi}+Be^{-iq\xi}$ with

$$B=\frac{\Gamma(1-iq)\,\Gamma(iq)}{\Gamma(\tfrac12-i\mu)\,\Gamma(\tfrac12+i\mu)} .$$

The reflection formula of the gamma function yields $|B|^2=\cosh^2(\pi\mu)/\sinh^2(\pi q)$. Flux conservation requires $|A|^2=1+|B|^2$. The transmission $1/|A|^2$ is therefore

$$T=\left[1+\frac{\cosh^2(\pi\mu)}{\sinh^2(\pi q)}\right]^{-1}.$$

### The first correction

Let $\sigma$ grow at fixed $\varepsilon$. Then

$$\frac{\cosh^2(\pi\mu)}{\sinh^2(\pi q)}=e^{-2\pi(q-\mu)}\left[\frac{1+e^{-2\pi\mu}}{1-e^{-2\pi q}}\right]^2 ,$$

and the bracket differs from 1 by terms exponentially small in $\sigma$. The two square roots expand as

$$q=2\sigma+\varepsilon-\frac{\varepsilon^2}{4\sigma}+\dots,\qquad \mu=2\sigma-\frac{1}{16\sigma}+\dots$$

To first order in $1/\sigma=\hbar\omega_x/U$ in the exponent,

$$\boxed{\;T=\frac{1}{1+\exp\left\{-2\pi\left[\varepsilon-\dfrac{4\varepsilon^2-1}{16\,\sigma}\right]\right\}}\;}$$

The parabolic result returns for $U\to\infty$ at fixed $\omega_x$.

The two parts of the correction have different origins. For $0<q<2\sigma$ the semiclassical tunnelling action between the turning points is

$$\int\sqrt{\frac{4\sigma^2}{\cosh^2\xi}-q^2}\;d\xi=\pi(2\sigma-q).$$

Twice this action, with a minus sign, equals $2\pi(\varepsilon-\varepsilon^2/4\sigma)$ to the order kept. It supplies the term in $\varepsilon^2$. The constant $1/(16\sigma)$ comes from the difference between $\mu$ and $2\sigma$ and is absent from this action.

Expanding the transmission itself gives

$$\delta T=-\frac{\pi(4\varepsilon^2-1)}{8\sigma}\,T^{(0)}\bigl(1-T^{(0)}\bigr),$$

where $T^{(0)}$ is the parabolic transmission. The product $T^{(0)}(1-T^{(0)})$ is even in $\varepsilon$, so $\delta T$ is even as well. 

**Risers.** The condition $T=\tfrac12$ is met at $\varepsilon=-1/(16\sigma)$ to first order. Each riser moves by

$$\delta E_{1/2}=-\frac{(\hbar\omega_x)^2}{16\,U}.$$

The shift does not depend on $n$, so the riser spacing remains $\hbar\omega_y$. The derivative of an even function vanishes at $\varepsilon=0$, so the slope $dT/dE=\pi/(2\hbar\omega_x)$ is also unchanged to first order.

**Plateaus.** Let $r=\omega_y/\omega_x$. At the centre of the first plateau, $E=V_0+\hbar\omega_y$, the two neighbouring modes have $\varepsilon_0=r/2$ and $\varepsilon_1=-r/2$. For the parabola, the reflection $1-T_0$ and the leakage $T_1$ both equal $1/(1+e^{\pi r})$. They cancel in $T_0+T_1$. With the finite drop, define

$$\delta=\frac{\pi(r^2-1)}{8\sigma}.$$

The corrected exponents give

$$1-T_0=\frac{1}{1+e^{\pi r-\delta}},\qquad T_1=\frac{1}{1+e^{\pi r+\delta}} .$$

Their difference is the plateau deficit

$$\Delta=1-T_0-T_1=\frac{\sinh\delta}{\cosh\pi r+\cosh\delta}
\simeq\frac{\delta}{1+\cosh\pi r},$$

where the last form is linear in $1/\sigma$. For $\omega_y>\omega_x$ the deficit is positive: the open mode reflects more and the next mode leaks less than for the parabola.

The slope at the plateau centre does not change to first order, because the derivative of $\delta T$ is odd and the contributions at $\pm r/2$ cancel. In units of $2e^2/h$ per unit energy, this slope is

$$\frac{2\pi}{\hbar\omega_x(1+\cosh\pi r)} .$$

For $\pi r\gg1$ it is proportional to $e^{-\pi\omega_y/\omega_x}$, which sets the plateau flatness. Dividing the linear deficit by the slope gives the upward shift of the energy at which $T_0+T_1=1$:

$$\delta E_{\rm pl}=\frac{(\hbar\omega_y)^2-(\hbar\omega_x)^2}{16\,U}.$$

### Size in a model Ge hole contact

Consider a model contact with assumed values $\hbar\omega_x=$ 0.5 meV, $\hbar\omega_y=$ 1.0 meV, $U=$ 2.0 meV and hole mass $m=$ 0.09 $m_e$, where $m_e$ is the free-electron mass. The mass fixes the length $a=$ 116 nm, while the transmissions depend on the three energies alone. The ratios are $\sigma=$ 4.00 and $r=$ 2.00, and $\delta=$ 0.295.

The riser shift $\delta E_{1/2}$ is −0.00781 meV. The plateau crossing moves upward by 0.0234 meV. At the centre of the first plateau the transmissions are as follows.

| Quantity | Infinite parabola | First-order exponent | Closed form, finite drop |
|---|---:|---:|---:|
| $1-T_0$ | 0.00186 | 0.00250 | 0.00240 |
| $T_1$ | 0.00186 | 0.00139 | 0.00131 |
| $1-T_0-T_1$ | 0 | 0.00111 | 0.00109 |

In the closed form, the reflection of the open mode is 28.6 % larger than for the parabola, and the leakage of the next mode is 29.7 % smaller. The conductance at the plateau centre falls short of $2e^2/h$ by 0.109 %. The linear estimate $\delta/(1+\cosh\pi r)$ gives 0.110 %.

The mode $n=2$ also propagates in these leads, but its transmission is less than a thousandth of the deficit. Modes with $n\ge3$ lie below the threshold $\varepsilon=-\sigma$ at this energy and carry no current.

At the first plateau centre of this model contact, the finite drop changes the reflection $1-T_0$ and the leakage $T_1$ by a much larger fraction than the total conductance. To first order in $\hbar\omega_x/U$, the riser slope still gives $\omega_x$ and the riser spacing still gives $\omega_y$. The correction appears in the riser positions and in the height of the plateau centre. Its coefficients belong to the $\tanh^2$ profile with uniform $\omega_y$.